Dear Marta,

The SET time of a Cu/SiO₂/Pt cell whose speed is set by electron transfer follows from Faraday's law, continuity of the ion current and one rate law applied at two interfaces. For a constant voltage $V$ across an oxide of thickness $L$ the result is

$$t_{\rm set}=\frac{zF\rho L}{M j_0}\left(\frac{A_{\rm f}}{A_{\rm a}}\right)^{\alpha}\exp\!\left[-\frac{\alpha(1-\alpha)\,zeV}{kT}\right].$$

Here $z$ is the charge number of the copper ion, $M$ the molar mass of copper, $\rho$ the mass density of the filament, $j_0$ the exchange current density and $\alpha$ the cathodic transfer coefficient, with $0<\alpha<1$. The area of the filament tip is $A_{\rm f}$, and the area of the copper anode is $A_{\rm a}$. The constants $e$, $F$ and $k$ are the elementary charge, the Faraday constant and the Boltzmann constant, and $T$ is the temperature.

## 1. Premises

1. **Geometry.** A copper filament has already nucleated on the platinum at $x=0$. It is a cylinder of fixed cross-section $A_{\rm f}$ and grows at its flat end face. The copper anode lies at $x=L$ and dissolves uniformly over its area $A_{\rm a}$. SET is complete when the tip reaches $x=L$, and the initial filament length is set to zero.
2. **Reaction.** At both interfaces the reaction is $\mathrm{Cu}\rightleftharpoons\mathrm{Cu}^{z+}+z\,\mathrm e^-$, with the same $z$. All $z$ electrons cross in one elementary step, so the full charge $ze$ stands in the rate exponents.
3. **Equal interfaces.** The ion activity in the oxide is uniform and constant. Anode and tip therefore share one equilibrium potential difference $E$ against the oxide. They are also taken to share one $j_0$ and one $\alpha$, independent of voltage.
4. **No other voltage drop.** The electric potential is uniform within the oxide, within the copper anode and within the filament with its platinum contact. Temperature and applied voltage are constant.
5. **Ion balance.** Every ion that leaves the anode is matched by one deposited on the tip, so the number of ions stored in the oxide stays constant.

All currents below are the faradaic currents carried by copper ions. Electronic leakage is not counted in them.

## 2. How the voltage is shared

Let $\varphi_{\rm a}$, $\varphi_{\rm f}$ and $\varphi_{\rm ox}$ be the potentials of the anode, the filament and the oxide. An overpotential is the actual potential difference between metal and oxide minus its equilibrium value:

$$\eta_{\rm a}=\varphi_{\rm a}-\varphi_{\rm ox}-E,\qquad \eta_{\rm f}=\varphi_{\rm f}-\varphi_{\rm ox}-E .$$

Subtraction removes both $\varphi_{\rm ox}$ and $E$:

$$\eta_{\rm a}-\eta_{\rm f}=\varphi_{\rm a}-\varphi_{\rm f}=V .$$

For SET the copper is positive, $V>0$. Dissolution requires $\eta_{\rm a}>0$ and deposition requires $\eta_{\rm f}<0$. It is convenient to use the dimensionless quantities

$$u_{\rm a}=\frac{ze\eta_{\rm a}}{kT},\qquad u_{\rm f}=-\frac{ze\eta_{\rm f}}{kT},\qquad v=\frac{zeV}{kT},$$

for which the division of the voltage reads

$$u_{\rm a}+u_{\rm f}=v .$$

## 3. The rate law at each interface

I take the Butler–Volmer law as the rate law. Both current densities are counted positive in the SET direction, which is from the anode into the oxide and from the oxide into the tip:

$$j_{\rm a}=j_0\left[e^{(1-\alpha)u_{\rm a}}-e^{-\alpha u_{\rm a}}\right],$$

$$j_{\rm f}=j_0\left[e^{\alpha u_{\rm f}}-e^{-(1-\alpha)u_{\rm f}}\right].$$

The coefficient $\alpha$ belongs to the cathodic direction, which is the forward direction at the tip and the backward direction at the anode. This is why the forward exponent is $\alpha u_{\rm f}$ at the tip but $(1-\alpha)u_{\rm a}$ at the anode. At either interface the backward term divided by the forward term is $e^{-u}$, with the $u$ of that interface.

When $u_{\rm a}\gg1$ and $u_{\rm f}\gg1$, the backward terms drop out and the Tafel forms remain:

$$j_{\rm a}=j_0e^{(1-\alpha)u_{\rm a}},\qquad j_{\rm f}=j_0e^{\alpha u_{\rm f}} .$$

## 4. The two interfaces in series

By premise 5 the total ion current is the same at both interfaces:

$$A_{\rm a}j_{\rm a}=A_{\rm f}j_{\rm f}.$$

Write $r=A_{\rm a}/A_{\rm f}$. Inserting the Tafel forms, dividing by $A_{\rm f}j_0$ and taking the logarithm gives

$$\ln r+(1-\alpha)u_{\rm a}=\alpha u_{\rm f}.$$

Now replace $u_{\rm a}$ by $v-u_{\rm f}$:

$$\ln r+(1-\alpha)v-(1-\alpha)u_{\rm f}=\alpha u_{\rm f}.$$

The two terms in $u_{\rm f}$ add up to $u_{\rm f}$ itself, because $\alpha+(1-\alpha)=1$. Hence

$$u_{\rm f}=(1-\alpha)v+\ln r,\qquad u_{\rm a}=\alpha v-\ln r .$$

In volts this is

$$|\eta_{\rm f}|=(1-\alpha)V+\frac{kT}{ze}\ln\frac{A_{\rm a}}{A_{\rm f}},\qquad
\eta_{\rm a}=\alpha V-\frac{kT}{ze}\ln\frac{A_{\rm a}}{A_{\rm f}} .$$

The tip thus receives the fraction $1-\alpha$ of the applied voltage, plus an area term. The area term has a direct meaning. An anode larger than the tip carries the common current at a lower current density and needs less overpotential for it. Since the sum of the two magnitudes is fixed at $V$, the voltage released at the anode appears at the tip.

The second expression also shows what the Tafel premise demands of the voltage. The condition $u_{\rm a}\gg1$ reads

$$\frac{\alpha zeV}{kT}-\ln\frac{A_{\rm a}}{A_{\rm f}}\gg1 ,$$

so a larger anode area at fixed tip area calls for a larger voltage. At the tip the corresponding condition is $(1-\alpha)zeV/kT+\ln(A_{\rm a}/A_{\rm f})\gg1$.

The current density at the tip follows by inserting $u_{\rm f}$ into its Tafel form:

$$j_{\rm f}=j_0\left(\frac{A_{\rm a}}{A_{\rm f}}\right)^{\alpha}\exp\!\left[\frac{\alpha(1-\alpha)zeV}{kT}\right].$$

The product $\alpha(1-\alpha)$ has two separate origins. The factor $1-\alpha$ is the share of the voltage that reaches the tip, and the factor $\alpha$ is the part of the tip overpotential that enters the deposition exponent.

## 5. From current density to SET time

In a time $dt$ the charge $j_{\rm f}A_{\rm f}\,dt$ arrives at the tip. It deposits $j_{\rm f}A_{\rm f}\,dt/(zF)$ moles of copper, whose volume is $M/\rho$ per mole. This volume lengthens the cylinder by $dx$:

$$A_{\rm f}\,dx=\frac{M}{\rho}\,\frac{j_{\rm f}A_{\rm f}}{zF}\,dt
\quad\Longrightarrow\quad
\frac{dx}{dt}=\frac{Mj_{\rm f}}{zF\rho}.$$

By the premises, nothing on the right-hand side depends on $x$. The growth speed is therefore constant, and integration from $x=0$ to $x=L$ gives

$$t_{\rm set}=\int_0^L\frac{zF\rho}{Mj_{\rm f}}\,dx=\frac{zF\rho L}{Mj_{\rm f}} .$$

Inserting $j_{\rm f}$ from Section 4 yields the formula at the head of this letter.

A charge balance provides a check. The faradaic current is $I=A_{\rm f}j_{\rm f}$, so

$$I\,t_{\rm set}=\frac{zF\rho A_{\rm f}L}{M}.$$

This is the charge of all the ions needed to build the cylinder. It contains neither $V$ nor $j_0$. A higher voltage shortens the time and raises the current by the same factor.

## 6. What the backward reactions change

The Tafel step can be controlled by keeping the backward terms. With them, the Butler–Volmer laws are

$$\frac{j_{\rm f}}{j_0}=e^{\alpha u_{\rm f}}\left(1-e^{-u_{\rm f}}\right),\qquad
\frac{j_{\rm f}}{j_0}=r\,e^{(1-\alpha)u_{\rm a}}\left(1-e^{-u_{\rm a}}\right),$$

where the second equation uses continuity, $j_{\rm f}=rj_{\rm a}$. Both right-hand sides vanish at zero overpotential and increase with their own $u$.

Let $u_{\rm a}$ run from $0$ to $v$, with $u_{\rm f}=v-u_{\rm a}$. The second right-hand side rises from zero while the first falls to zero. They are therefore equal at one point between the ends, and there $u_{\rm a}$ and $u_{\rm f}$ are both positive.

Raise the first equation to the power $1-\alpha$, the second to the power $\alpha$, and multiply. The left-hand sides combine to $j_{\rm f}/j_0$. The exponents combine to $\alpha(1-\alpha)(u_{\rm f}+u_{\rm a})=\alpha(1-\alpha)v$. The result is

$$\frac{j_{\rm f}}{j_0}=r^{\alpha}e^{\alpha(1-\alpha)v}\left(1-e^{-u_{\rm f}}\right)^{1-\alpha}\left(1-e^{-u_{\rm a}}\right)^{\alpha}.$$

The first two factors are the Tafel result. The last two lie between 0 and 1. The time with backward reactions is therefore

$$t_{\rm BV}=\frac{t_{\rm set}}{\left(1-e^{-u_{\rm f}}\right)^{1-\alpha}\left(1-e^{-u_{\rm a}}\right)^{\alpha}}>t_{\rm set},$$

with $u_{\rm f}$ and $u_{\rm a}$ taken from the Butler–Volmer solution. Under the remaining premises, the Tafel formula is a lower bound on the SET time.

The bound becomes sharp at high voltage. As $v\to\infty$ at fixed $r$ and $\alpha$, at least one overpotential must diverge, since their sum does. The common current then diverges, which forces the other overpotential to diverge as well. Both correction factors tend to 1.

## 7. What your pulse data can tell you

Define the voltage sensitivity of the SET time as

$$S=-\frac{1}{t_{\rm set}}\frac{dt_{\rm set}}{dV}=\frac{\alpha(1-\alpha)ze}{kT}.$$

This is the magnitude of the slope of $\ln t_{\rm set}$ against $V$. It does not change when $\alpha$ and $1-\alpha$ are exchanged, so the slope alone cannot tell these two values apart. The voltage needed to shorten the time tenfold is

$$\Delta V_{10}=\frac{\ln 10}{S}=\frac{kT\ln10}{\alpha(1-\alpha)ze}.$$

Since $\tfrac14-\alpha(1-\alpha)=(\alpha-\tfrac12)^2\ge0$, the product $\alpha(1-\alpha)$ is at most $1/4$. A measured slope therefore sets a lower limit on the charge number:

$$z\ge\frac{4kTS}{e}.$$

Within this model, a slope steeper than $e/(4kT)$ rules out Cu⁺ whatever the value of $\alpha$.

A series of cells with different anode areas but the same tip area supplies the missing information. At fixed $V$ the formula gives $t_{\rm set}\propto A_{\rm a}^{-\alpha}$, so a plot of $\ln t_{\rm set}$ against $\ln A_{\rm a}$ has slope $-\alpha$. With $\alpha$ known, $S$ gives $z=kTS/[e\alpha(1-\alpha)]$.

## 8. Cu²⁺ against Cu⁺

Let $t_1$ and $t_2$ be the SET times for $z=1$ and $z=2$, with exchange current densities $j_{0,1}$ and $j_{0,2}$. For equal $\alpha$, geometry, density, temperature and voltage, division of the two formulas gives

$$\frac{t_2}{t_1}=2\,\frac{j_{0,1}}{j_{0,2}}\exp\!\left[-\frac{\alpha(1-\alpha)eV}{kT}\right].$$

The factor 2 is the larger charge required per deposited atom. The exponential arises because the same voltage acts on twice the ionic charge. The area factor cancels, since its exponent $\alpha$ does not contain $z$.

The two times coincide when

$$\frac{j_{0,2}}{j_{0,1}}=2\exp\!\left[-\frac{\alpha(1-\alpha)eV}{kT}\right].$$

For a larger ratio $j_{0,2}/j_{0,1}$, the Cu²⁺ cell is the faster one.

## 9. Numerical illustration

Consider a Cu/SiO₂/Pt cell at 300 K with an oxide thickness of 10 nm, a circular anode of diameter 100 nm and an applied voltage of 1 V. The atomic mass of copper is 63.5 amu. The other parameters are assumed values of a model cell: a filament diameter of 10 nm, a filament density of 9 g/cm³, a transfer coefficient $\alpha$ = 0.4 and an exchange current density of 1 A/m². The last two are assumed to be the same for both ions, so that the comparison isolates the effect of $z$.

The area ratio is $A_{\rm a}/A_{\rm f}$ = 100, and $eV/kT$ = 38.7. For Cu⁺ the prefactor $F\rho L/(Mj_0)$ is 137 s, the area factor is 0.158, and the exponential is 9.29 × 10⁻⁵. Their product is the SET time of 0.00201 s. For Cu²⁺ the prefactor doubles to 274 s, the area factor is unchanged, and the exponential becomes 8.64 × 10⁻⁹. The SET time is then 3.74 × 10⁻⁷ s.

| Quantity | Cu⁺ | Cu²⁺ |
|---|---|---|
| Tip overpotential, magnitude (mV) | 719 | 660 |
| Anode overpotential (mV) | 281 | 340 |
| Tip current density (A/m²) | 6.79 × 10⁴ | 7.31 × 10⁸ |
| Growth speed (m/s) | 4.96 × 10⁻⁶ | 0.0267 |
| Faradaic current (A) | 5.33 × 10⁻¹² | 5.74 × 10⁻⁸ |
| Charge for the filament (C) | 1.07 × 10⁻¹⁴ | 2.15 × 10⁻¹⁴ |
| Voltage per tenfold change of time (mV) | 248 | 124 |
| SET time (s) | 0.00201 | 3.74 × 10⁻⁷ |

The Tafel premise can be checked with Section 6. Solving the Butler–Volmer equations for Cu⁺ lengthens its SET time by a fraction of 7.6 × 10⁻⁶, and the fraction for Cu²⁺ is smaller still.

In this model the Cu²⁺ cell switches faster by a factor of 5380. The two times would coincide if the exchange current density for Cu²⁺ were 1.86 × 10⁻⁴ times that for Cu⁺. The slope of the Cu²⁺ line gives the limit $z\ge$ 1.92, which excludes $z=1$ without any knowledge of $\alpha$.